# Charge needed to reverse a thin magnetic layer by spin-transfer torque

**Question.** A magnetic memory cell stores a bit in a disc 40 nm in diameter and 1 nm thick, with magnetization $M=10^6$ A/m. A spin-polarized current is to reverse it. If each electron delivers angular momentum $\hbar/2$ to the disc, how much charge must pass? How does this charge scale, and how far is it from what a write pulse needs?

**Answer.**

## Counting angular momentum

The magnetization is taken as uniform and due to electron spin, with $g=2$. A moment $MV$ then carries angular momentum of magnitude

$$L=\frac{MV}{\gamma},\qquad \gamma=\frac{2\mu_B}{\hbar},\qquad\text{so}\qquad L=\frac{\hbar MV}{2\mu_B}.$$

Each Bohr magneton of moment stands for $\hbar/2$ of angular momentum. Because the electron's charge is negative, the angular momentum points opposite to the magnetization. Reversal takes it from $-L$ to $+L$ along the axis, a change of $2L$.

Suppose that the electrons supply this whole change and that each delivers a net $\hbar/2$ along the axis. Their number $N$ follows from

$$N\,\frac{\hbar}{2}=2L\quad\Rightarrow\quad N=\frac{4L}{\hbar}=\frac{2MV}{\mu_B}.$$

With $e>0$ the elementary charge, the charge is

$$Q_0=eN=\frac{4eL}{\hbar}=\frac{2eMV}{\mu_B}.$$

The volume is $V=\pi(40\ \text{nm})^2(1\ \text{nm})/4=1256.6\ \text{nm}^3$. The moment is $MV=1.2566\times10^{-18}\ \text{A m}^2$, or 135,501 Bohr magnetons. Twice that number of electrons is needed, about 271,000, and

$$Q_0=(2.710\times10^5)(1.602\times10^{-19}\ \text{C})\approx 43\ \text{fC}.$$

This charge is proportional to $M$, to the thickness and to the square of the diameter. A disc of half the diameter, with the same $M$ and thickness, needs a quarter of it, about 11 fC. Neither the current nor the energy barrier enters. At 60 µA the charge $Q_0$ passes in 0.72 ns.

The value of $g$ matters little: with $g=2.1$ the charge would be 41 fC. The premise of $\hbar/2$ per electron matters more.

## What one electron delivers

Let $\mathbf n$ be the unit vector along the layer's spin angular momentum, and let the incoming electrons be fully polarized along $\mathbf z$. Write $\theta$ for the angle between $\mathbf n$ and $\mathbf z$, so that $n_z=\cos\theta$. The spin of one electron splits into parts along and across $\mathbf n$:

$$\frac{\hbar}{2}\mathbf z=\frac{\hbar}{2}n_z\mathbf n+\frac{\hbar}{2}(\mathbf z-n_z\mathbf n).$$

Inside the layer the exchange interaction makes the electron spin precess about $\mathbf n$. The part along $\mathbf n$ is unchanged. The transverse part turns by an angle that depends on the electron's path and speed. If these angles are spread evenly over a full turn, the transverse part averages to zero among the electrons that leave. Exchange conserves the total spin, so the layer gains on average what the electrons lose:

$$\Delta\mathbf L=\frac{\hbar}{2}(\mathbf z-n_z\mathbf n)=\frac{\hbar}{2}\,\mathbf n\times(\mathbf z\times\mathbf n).$$

Its component along the axis is

$$\Delta L_z=\frac{\hbar}{2}(1-n_z^2)=\frac{\hbar}{2}\sin^2\theta .$$

The full $\hbar/2$ is therefore delivered at $\theta=90^\circ$, and, with the layer's direction treated as classical, nothing is delivered when it is parallel or antiparallel to the electron spins.

Other transfers are possible. If every electron left after half a turn of precession, its transverse part would be reversed instead of averaged away. The loss would double, to $\hbar\sin^2\theta$. At $90^\circ$ this is a complete spin flip, which gives $\hbar$, the most that the spin of one electron can give in one passage. If every electron gave $\hbar$, the charge would be $Q_0/2\approx 22$ fC. Hence $\hbar/2$ is a convenient unit of account and not an upper limit.

Both results were tested on a quantum model, one spin 1/2 coupled by exchange to a large spin, at $60^\circ$, $90^\circ$ and $120^\circ$. With the leading correction for the finite size of the large spin removed, the gain at $90^\circ$ was $0.500\hbar$ averaged over precession angles and $1.000\hbar$ after half a turn.

## Reversal without damping

Now follow the layer through the whole reversal, with the dephased transfer. Treat it as a single rigid moment, a macrospin, and set $w=n_z$. Each electron changes $Lw$ by $(\hbar/2)(1-w^2)$. Since $L/\hbar$ is large, the steps may be treated as continuous:

$$\frac{dw}{dN}=\frac{\hbar}{2L}(1-w^2).$$

Let $\mathbf n$ start at a small angle $\theta_0$ from $-\mathbf z$ and end at the same angle from $+\mathbf z$. With $c=\cos\theta_0$,

$$N=\frac{2L}{\hbar}\int_{-c}^{c}\frac{dw}{1-w^2}
=\frac{2L}{\hbar}\left[\frac12\ln\frac{1+w}{1-w}\right]_{-c}^{c}
=\frac{2L}{\hbar}\ln\frac{1+c}{1-c}.$$

The half-angle formulas $1+c=2\cos^2(\theta_0/2)$ and $1-c=2\sin^2(\theta_0/2)$ turn the last logarithm into $2\ln\cot(\theta_0/2)$. Real currents are not fully polarized, so let an efficiency $\eta$ multiply the transfer per electron. It is taken as independent of angle. Then

$$Q=\frac{Q_0}{\eta}\ln\cot\frac{\theta_0}{2}.$$

The scale $Q_0$ survives, multiplied by a logarithm. The logarithm diverges as $\theta_0\to0$, because a perfectly aligned layer receives no torque in this model.

A uniaxial anisotropy about $\mathbf z$ does not alter this result. Its torque is along $\mathbf n\times\mathbf z$, which has no $z$ component, so it makes $\mathbf n$ circle the axis without changing $w$. Adding up the transfers electron by electron reproduced the logarithm within 0.1%.

## The starting angle

Thermal motion supplies the initial tilt. For an anisotropy field $B_k$ the energy is $-\tfrac12MVB_kn_z^2$. Measured from its minimum, it is

$$E=E_b\sin^2\theta_0,\qquad E_b=\tfrac12MVB_k .$$

For small angles $E\approx E_b\theta_0^2$, and the solid angle is proportional to $\theta_0\,d\theta_0$, that is, to $d(\theta_0^2)$. With $x=\theta_0^2$ and $\Delta=E_b/k_BT$, the Boltzmann distribution is $\Delta e^{-\Delta x}dx$. Its mean is

$$\langle\theta_0^2\rangle=\frac1\Delta,$$

and the probability of starting below a small angle $\theta_s$ is $1-e^{-\Delta\theta_s^2}\approx\Delta\theta_s^2$.

Take $B_k=0.4$ T and $T=300$ K. Then $E_b=\tfrac12(1.2566\times10^{-18})(0.4)\ \text{J}=2.51\times10^{-19}$ J, or 1.57 eV, and $\Delta=60.7$. The rms angle is $1/\sqrt{60.7}=0.128$ rad, or $7.4^\circ$, for which $\ln\cot(\theta_0/2)=2.745$. Without damping, the reversal takes

$$43.4\times2.745\approx119\ \text{fC}\quad(\eta=1),\qquad 119.2/0.6\approx199\ \text{fC}\quad(\eta=0.6).$$

For $\eta=1$ the mean delivery per electron is $2Lc/N=(\hbar/2)\cos\theta_0/\ln\cot(\theta_0/2)\approx0.18\hbar$. It falls well below $\hbar/2$ because of the weak transfer near the two poles.

## Damping and the threshold current

Damping lets the layer exchange angular momentum with the lattice. For the magnetization direction $\mathbf m=-\mathbf n$, the Landau–Lifshitz–Gilbert equation without current is

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times B_km_z\mathbf z+\alpha\,\mathbf m\times\dot{\mathbf m},$$

where $\alpha$ is the damping constant. Put $\mathbf m=-\mathbf n$, write $\omega=\gamma B_k$, and add the spin torque:

$$\dot{\mathbf n}=\omega n_z\,\mathbf n\times\mathbf z-\alpha\,\mathbf n\times\dot{\mathbf n}+a\,\mathbf n\times(\mathbf z\times\mathbf n),\qquad a=\frac{\eta\hbar I}{2eL}.$$

The rate $a$ is the number of electrons per second, $I/e$, times the transfer $\eta\hbar/2$, divided by $L$.

Call the sum of the first and third terms $\mathbf T$, so that $\dot{\mathbf n}+\alpha\,\mathbf n\times\dot{\mathbf n}=\mathbf T$. Take the cross product of $\mathbf n$ with this equation. Since $\dot{\mathbf n}$ is perpendicular to $\mathbf n$, $\mathbf n\times(\mathbf n\times\dot{\mathbf n})=-\dot{\mathbf n}$, and therefore $\mathbf n\times\dot{\mathbf n}=\mathbf n\times\mathbf T+\alpha\dot{\mathbf n}$. Substitution gives

$$(1+\alpha^2)\dot{\mathbf n}=\mathbf T-\alpha\,\mathbf n\times\mathbf T .$$

The $z$ components are $T_z=a(1-w^2)$ and

$$(\mathbf n\times\mathbf T)_z=\omega w\,[\mathbf n\times(\mathbf n\times\mathbf z)]_z=\omega w(w^2-1),$$

because the spin-torque part of $\mathbf n\times\mathbf T$ is $a\,\mathbf n\times\mathbf z$, with no $z$ component. Hence

$$\frac{dw}{dt}=\frac{(1-w^2)(a+\alpha\omega w)}{1+\alpha^2}.$$

Near the start $w\approx-1$, and damping opposes the spin torque. Every small tilt grows if $a>\alpha\omega$, that is, if $I$ exceeds

$$I_c=\frac{2eL\alpha\gamma B_k}{\eta\hbar}=\frac{2e\alpha MVB_k}{\eta\hbar}=\frac{4e\alpha E_b}{\eta\hbar},$$

where $L\gamma=MV$ was used. With $\alpha=0.01$,

$$I_c=\frac{4(1.602\times10^{-19})(0.01)(2.51\times10^{-19})}{0.6\,(1.055\times10^{-34})}\ \text{A}\approx25\ \text{µA}.$$

In a test with an initial tilt of 0.05 rad, the tilt grew at 5% above $I_c$ and failed to grow at 5% below.

## The charge of a write pulse

Once $w>0$, the damping term is positive and drives $\mathbf n$ towards $+\mathbf z$ even with $a=0$. In this model, without thermal kicks, the pulse may end just past the equator. The lattice supplies the angular momentum for the second half, so well above the threshold the electrons need not provide all of $2L$. At 60 µA they deliver about $1.3L$ on the way to the equator. This is a second reason why $Q_0$ is not a strict minimum in principle. The charge itself still exceeds $Q_0$ for this cell at any current, because of the weak transfer near the pole; as the limit below shows, it falls under $Q_0$ only if $\ln\cot(\theta_0/2)<2\eta$, which even for $\eta=1$ needs a start beyond about $15^\circ$. Close to the threshold the electrons deliver more than $2L$, because damping removes much of it before the equator is reached.

To find the time to the equator, set $u=-w$ and $i=I/I_c=a/(\alpha\omega)$. Then $du/dt=-\alpha\omega(1-u^2)(i-u)/(1+\alpha^2)$, and $u$ falls from $c$ to 0 in

$$t=\frac{1+\alpha^2}{\alpha\omega}F,\qquad F=\int_0^c\frac{du}{(1-u^2)(i-u)}.$$

Partial fractions give

$$\frac{1}{(1-u^2)(i-u)}=\frac{1}{2(i-1)}\frac1{1-u}+\frac1{2(i+1)}\frac1{1+u}-\frac1{i^2-1}\frac1{i-u}.$$

Each coefficient follows by multiplying by one denominator and setting $u$ to its zero: $u=1$, $-1$ and $i$. Integrating term by term,

$$F=-\frac{\ln(1-c)}{2(i-1)}+\frac{\ln(1+c)}{2(i+1)}+\frac{\ln(1-c/i)}{i^2-1}.$$

The charge is $Q_{eq}=It$. From the threshold, $I/(\alpha\omega)=iI_c/(\alpha\omega)=2eLi/(\eta\hbar)=iQ_0/(2\eta)$, so

$$Q_{eq}=\frac{Q_0}{2\eta}(1+\alpha^2)\,iF .$$

For $I=60$ µA, $i=2.36$. With $c=0.9918$, and keeping unrounded values of $i$ and $c$ in the arithmetic, the three terms are $1.769+0.103-0.120$, so $F\approx1.75$ and

$$Q_{eq}\approx\frac{43.4}{1.2}(2.36)(1.75)\approx149\ \text{fC},\qquad t=\frac{149\ \text{fC}}{60\ \text{µA}}\approx2.5\ \text{ns}.$$

At 120 µA, with the same starting angle, the charge falls to 119 fC and the time to 0.99 ns. These figures hold for the rms angle. A fraction of about $1-e^{-1}\approx63\%$ of the starts lies below that angle and, without thermal kicks, would not reach the equator within such a pulse, so 149 fC is a typical scale and not the charge of a reliable write. Integrating the full vector equation at $1.5I_c$, 60 µA and 120 µA gave the same charges as the formula within 0.01%.

The fall with current has a limit. The integrand of $iF$ contains $i/(i-u)=1/(1-u/i)$, which decreases towards 1 as $i$ grows. Therefore $iF\to\int_0^c du/(1-u^2)=\ln\cot(\theta_0/2)$. For $\alpha^2\ll1$ the charge tends to half the undamped result, about 99 fC here. A stronger current leaves damping less time to act, but it cannot remove the logarithm or the factor $1/\eta$.

## Rare small angles

For small $\theta_0$, $1-c\approx\theta_0^2/2$, and the first term of $F$ carries the strong dependence on angle. Reducing $\theta_0$ by a factor $r$ adds $2\ln r$ to $-\ln(1-c)$, and so adds to the charge

$$\delta Q\approx\frac{Q_0}{2\eta}\,\frac{i}{i-1}\ln r .$$

One start in a million lies below $\theta_s=\sqrt{10^{-6}/\Delta}$, a thousandth of the rms angle, or $0.0074^\circ$. At 60 µA, $\delta Q\approx36.2\times1.735\times6.91\approx434$ fC. Added to 149 fC this gives 583 fC, the value of the full formula, and a time of 9.7 ns. At this current, covering all but one start in a million thus costs over ten times $Q_0$ in this model. One in a million is not a predicted error rate, since thermal kicks during the pulse are left out; within the macrospin model, including them through the Fokker–Planck equation moves this point only to about 9.4 ns and 565 fC. The angle itself is also a classical idealization: it is far below the quantum spread of the moment's direction, about $\sqrt{\hbar/L}=0.22^\circ$.

## Scaling at fixed stability

Suppose a smaller cell must keep the same $E_b$, at fixed temperature, $\alpha$, $\eta$ and $I$. Halving $MV$ then requires doubling $B_k$. The threshold, $i$ and the distribution of $\theta_0$ stay the same, while $Q_0$ is halved. The pulse charge and the pulse time are therefore halved too. Under these conditions the threshold current follows the barrier, and the charge follows the moment. The energy need not follow: if $MV$ is halved by halving the area, at the same resistance-area product, the voltage across the cell doubles and the energy of the pulse stays the same.

## Comparison with a real cell

The values of $B_k$, $\alpha$ and $\eta$ are rough ones typical of a perpendicular CoFeB/MgO cell, and currents of tens of microamperes with nanosecond pulses are the regime of such devices. With a rough resistance-area product of 5 Ω µm², 60 µA puts 0.24 V across the barrier, below a breakdown voltage of roughly 1 V, and the pulse to the equator draws 36 fJ. These figures use one fixed resistance and a constant $\eta$. In a tunnel junction both depend on the angle $\vartheta$ between the two magnetizations: in Slonczewski's model at fixed current, $\eta=P/(1+P^2\cos\vartheta)$. For $P=0.6$ the threshold is then about 16 µA from the antiparallel state and 35 µA from the parallel state, and the charges to the equator at 60 µA are about 93 and 235 fC. If the resistance-area product refers to the parallel state and the fall of magnetoresistance with bias is ignored, the antiparallel voltage is about 0.5 V. The field of the current at the rim is 0.6 mT, small beside 0.4 T. Steady Joule heating is roughly 10 K if only conduction through the metal is counted. Thermal resistance at the interfaces can make it several times larger.

The macrospin is a doubtful assumption at this size. With anisotropy energy density $K=MB_k/2$ and a rough exchange stiffness $A=10$ pJ/m, the domain-wall width $\pi\sqrt{A/K}$ is 22 nm, less than the 40 nm diameter. The disc has room to reverse non-uniformly. A straight wall across the diameter $d$ of a layer of thickness $t$ costs about $4\sqrt{AK}\,dt\approx55\,k_BT$, slightly below the macrospin value 60.7, so for this $A$ the thermal barrier itself may be set by a wall. The total change $2L$ between uniform end states would be the same, so $Q_0$ keeps its meaning. The threshold, the logarithm and the pulse charge could all shift, by an amount that this model cannot give.

Axial symmetry is a further condition. An in-plane easy-axis anisotropy field of $0.25B_k$ made the time to the equator at 60 µA vary by 6.8% of its mean, from shortest to longest, among six azimuths of the start, at fixed $\theta_0$; without it the time did not vary. Six azimuths sample the range coarsely and can miss the extremes, so 6.8% is a lower bound on the full variation; a sampling of 180 azimuths gives about 13%. The numerical output lists the input values used here.

## Numbers as computed

```
diameter: 40 nm
thickness: 1 nm
magnetization: 1.0e+06 A/m
volume: 1256.6 nm^3
magnetic moment: 1.2566e-18 A m^2
moment in Bohr magnetons: 135501
layer angular momentum L: 7.145e-30 J s
L in units of hbar: 67750
electrons at hbar/2 each: 271002
HEADLINE charge Q0: 43.42 fC
charge if each electron gives hbar: 21.71 fC
Q0 with g = 2.1: 41.35 fC
quantum gain at 90 deg, dephased: 0.500 hbar
quantum gain at 90 deg, half turn: 1.000 hbar
anisotropy field (rough): 0.4 T
damping alpha (rough): 0.01
efficiency eta (rough): 0.6
temperature: 300 K
energy barrier: 1.569 eV
barrier / kT: 60.7
rms starting angle: 7.36 deg
ln cot(theta0/2): 2.745
undamped charge, eta = 1: 119.2 fC
undamped charge, with eta: 198.6 fC
threshold current: 25.5 uA
write current: 60 uA
write current / threshold: 2.36
current density: 4.77 MA/cm^2
charge to equator: 149.4 fC
time to equator: 2.49 ns
charge to equator, doubled current: 118.6 fC
time to equator, doubled current: 0.99 ns
rare start probability: 1e-06
rare starting angle: 0.0074 deg
charge to equator, rare start: 583 fC
time to equator, rare start: 9.72 ns
time spread over azimuth, axial layer: 0.0000 %
same, in-plane field 0.25 B_k: 6.8 %
exchange stiffness (rough): 10 pJ/m
domain-wall width: 22.2 nm
Oersted field at rim: 0.60 mT
resistance-area product (rough): 5 ohm um^2
barrier voltage: 0.239 V
energy drawn to equator: 35.7 fJ
heat conductivity (rough): 20 W/(m K)
metal height per side (rough): 20 nm
steady Joule heating (rough): 10 K
```
